# Third-order response of vibrational polaritons: harmonic cancellation and anharmonic signals: verification in Python

```python
"""Third-order response of vibrational polaritons driven through the cavity.

Result under test: the response vanishes for harmonic molecules with a
linear dipole.  Otherwise, for many molecules N, it equals
  chi = (2/N) B(ws) B(w1)* B(w2) B(w3) F,   ws = w2 + w3 - w1,
  F = x [(1+eta)(x + eta(x - i gamma))/(x + delta) - 1],
  x = w2 + w3 - 2 wv + i gamma.
Symbols: wv vibrational frequency, g collective coupling, delta = w01 - w12
(mechanical anharmonicity), 1 + eta = mu12/(sqrt(2) mu01) (electrical
anharmonicity), kappa and gamma energy loss rates of cavity and molecule,
B(w) collective vibrational amplitude per unit drive of the cavity.
Energies are in cm^-1 with hbar = 1.  Frequencies inside the functions are
counted from wv, which is allowed because H conserves the number of quanta.
"""
import itertools
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

WV, G, DELTA, ETA, KAPPA, GAMMA = 2000.0, 50.0, 16.0, -0.04, 12.0, 4.0


def lowering_operators(modes, max_quanta):
    """Lowering operators in the space with at most max_quanta quanta."""
    states = []
    for total in range(max_quanta + 1):
        for combo in itertools.combinations_with_replacement(
                range(modes), total):
            states.append(tuple(combo.count(m) for m in range(modes)))
    index = {s: i for i, s in enumerate(states)}
    ops = []
    for m in range(modes):
        op = np.zeros((len(states), len(states)))
        for s, i in index.items():
            if s[m] > 0:
                t = list(s)
                t[m] -= 1
                op[index[tuple(t)], i] = np.sqrt(s[m])
        ops.append(op)
    return ops, np.array([sum(s) for s in states])


def hamiltonian(ops, delta, eta, detuning=0.0):
    a, molecules = ops[0], ops[1:]
    h = detuning * a.T @ a
    for b in molecules:
        bb = b @ b
        dipole = b + eta * b.T @ bb
        coupling = G / np.sqrt(len(molecules)) * a.T @ dipole
        h = h + coupling + coupling.T - 0.5 * delta * bb.T @ bb
    return h


def liouvillian(h, ops, kappa, gamma, dephasing=0.0, refill=True):
    """Generator for row-major vectorized density matrices."""
    one = np.eye(len(h))
    gen = -1j * (np.kron(h, one) - np.kron(one, h.T))
    jumps = [(ops[0], kappa, refill)]
    jumps += [(b, gamma, refill) for b in ops[1:]]
    jumps += [(b.T @ b, dephasing, True) for b in ops[1:]]
    for c, rate, keep in jumps:
        n = c.T @ c
        gen = gen - 0.5 * rate * (np.kron(n, one) + np.kron(one, n.T))
        if keep:
            gen = gen + rate * np.kron(c, c)
    return gen


def vacuum(dim):
    rho = np.zeros((dim, dim), complex)
    rho[0, 0] = 1.0
    return rho


def pulsed_response(propagators, a, pulse_ops):
    rho = vacuum(len(a))
    for prop, op in zip(propagators, pulse_ops):
        rho = -1j * (op @ rho - rho @ op)
        rho = (prop @ rho.ravel()).reshape(rho.shape)
    return np.trace(a @ rho)


def chi_liouville(n_mol, delta, eta, w1, w2, w3, detuning):
    """Steady third-order amplitude summed over all orders of the fields."""
    ops, _ = lowering_operators(n_mol + 1, 2)
    a = ops[0]
    gen = liouvillian(hamiltonian(ops, delta, eta, detuning), ops,
                      KAPPA, GAMMA)
    fields = [(a, -w1), (a.T, w2), (a.T, w3)]
    rho = {(): vacuum(len(a))}
    for size in (1, 2, 3):
        for subset in itertools.combinations(range(3), size):
            source = np.zeros(a.shape, complex)
            for j in subset:
                old = rho[tuple(k for k in subset if k != j)]
                source += -1j * (fields[j][0] @ old - old @ fields[j][0])
            freq = sum(fields[j][1] for j in subset)
            matrix = -1j * freq * np.eye(len(gen)) - gen
            rho[subset] = np.linalg.solve(
                matrix, source.ravel()).reshape(a.shape)
    return np.trace(a @ rho[(0, 1, 2)])


def amplitudes(w, detuning=0.0):
    """Cavity and collective vibrational amplitude per unit drive."""
    dc, dv = w - detuning + 0.5j * KAPPA, w + 0.5j * GAMMA
    det = dc * dv - G**2
    return dv / det, G / det


def chi_scattering(n_mol, delta, eta, w1, w2, w3, detuning=0.0):
    """Exact result for any N from a two-by-two scattering matrix."""
    energy = w2 + w3
    c, v = detuning - 0.5j * KAPPA, -0.5j * GAMMA
    r2 = np.sqrt(2.0) * G
    pair_h = np.array([[2 * c, r2, 0], [r2, c + v, r2], [0, r2, 2 * v]])
    free = np.linalg.inv(energy * np.eye(3) - pair_h)
    root = np.sqrt(n_mol)
    g_dd = free[2, 2] / n_mol + (1 - 1 / n_mol) / (energy - 2 * v)
    g0 = np.array([[g_dd, free[2, 1] / root],
                   [free[1, 2] / root, free[1, 1]]])
    mix = np.sqrt(2.0) * G * eta / root
    w = np.array([[-delta, mix], [mix, 0.0]])
    t_matrix = w @ np.linalg.inv(np.eye(2) - g0 @ w)
    a_s, b_s = amplitudes(w2 + w3 - w1, detuning)
    a_1, b_1 = np.conj(amplitudes(w1, detuning))
    a_2, b_2 = amplitudes(w2, detuning)
    a_3, b_3 = amplitudes(w3, detuning)
    left = np.array([np.sqrt(2) * b_s * b_1 / root, a_s * b_1 + a_1 * b_s])
    right = np.array([np.sqrt(2) * b_2 * b_3 / root, a_2 * b_3 + a_3 * b_2])
    return left @ t_matrix @ right


def kernel(energy, delta, eta, gamma=GAMMA):
    """F as a function of the two-photon energy counted from 2 wv."""
    x = energy + 1j * gamma
    return x * ((1 + eta) * (x + eta * (x - 1j * gamma)) / (x + delta) - 1)


def n_chi_limit(delta, eta, w1, w2, w3, detuning=0.0):
    b = [amplitudes(w, detuning)[1] for w in (w2 + w3 - w1, w1, w2, w3)]
    return 2 * b[0] * np.conj(b[1]) * b[2] * b[3] * kernel(
        w2 + w3, delta, eta)


def polariton_shifts(delta, eta):
    """N times the shifts of the doubly excited lower and upper polariton,
    from diagonalization in the local basis, extrapolated to large N."""
    scaled = []
    for n_mol in (8, 16):
        ops, quanta = lowering_operators(n_mol + 1, 2)
        pick = np.where(quanta == 2)[0]
        levels = np.linalg.eigvalsh(
            hamiltonian(ops, delta, eta)[np.ix_(pick, pick)])
        scaled.append(n_mol * np.array([levels[0] + 2 * G,
                                        levels[-1] - 2 * G]))
    return 2 * scaled[1] - scaled[0]


print("INPUT")
for label, value in (("vibration = cavity frequency", WV),
                     ("collective coupling g", G),
                     ("mechanical anharmonicity delta", DELTA),
                     ("cavity loss rate kappa", KAPPA),
                     ("molecular loss rate gamma", GAMMA)):
    print(f"{label}: {value:.1f} cm^-1")
print(f"electrical anharmonicity eta: {ETA:.3f}")

# Cubic dipole c1 x + c3 x^3 with x = b + b^T, from oscillator matrices.
ladder = np.diag(np.sqrt(np.arange(1.0, 12.0)), 1)
coord = ladder + ladder.T
c3 = ETA / (3 * (1 - ETA))
dip = coord + c3 * coord @ coord @ coord
eta_from_matrix = dip[1, 2] / (np.sqrt(2) * dip[0, 1]) - 1
assert abs(eta_from_matrix - 3 * c3 / (1 + 3 * c3)) < 1e-12
assert abs(eta_from_matrix - ETA) < 1e-12
print(f"cubic dipole ratio c3/c1 giving this eta: {c3:.5f}")

# Nested commutator on states with up to four quanta, hence any such state.
PS = 2 * np.pi * const.c * 100 * 1e-12     # phase per cm^-1 and picosecond
T1, T2, T3 = 0.3 * PS, 0.5 * PS, 0.4 * PS
ops8, quanta8 = lowering_operators(2, 8)
low = np.where(quanta8 <= 4)[0]
nested = []
for d, e in ((0.0, 0.0), (DELTA, 0.0), (0.0, ETA)):
    ham = hamiltonian(ops8, d, e)
    field = ops8[0] + ops8[0].T
    heis = []
    for t in (T1 + T2 + T3, T1 + T2, T1, 0.0):
        u = expm(-1j * ham * t)
        heis.append(u.conj().T @ field @ u)
    comm = heis[0]
    for x_op in heis[1:]:
        comm = comm @ x_op - x_op @ comm
    nested.append(np.abs(comm[np.ix_(low, low)]).max())
assert nested[0] < 1e-9 and nested[1] > 1e-2 and nested[2] > 1e-2
print("NESTED COMMUTATOR, largest element, N=1, up to 4 quanta")
print(f"harmonic below 1e-9: {nested[0] < 1e-9}")
print(f"mechanical only: {nested[1]:.3f}, electrical only: {nested[2]:.3f}")

# Rephasing pathways without loss, three molecules.
print("REPHASING PATHWAYS, N=3, no loss")
print(f"delays t1, t2, t3: {T1/PS:.1f}, {T2/PS:.1f}, {T3/PS:.1f} ps")
ops3, _ = lowering_operators(4, 2)
a3 = ops3[0]
ground = np.zeros(len(a3))
ground[0] = 1.0
one_quantum = a3.T @ ground
for name, d, e in (("harmonic", 0.0, 0.0), ("anharmonic", DELTA, ETA)):
    ham = hamiltonian(ops3, d, e)

    def evolve(t):
        return expm(-1j * ham * t)

    def green(t):
        return one_quantum @ evolve(t) @ one_quantum

    gsb = green(T3) * np.conj(green(T1))
    se = green(T2 + T3) * np.conj(green(T1 + T2))
    bra = evolve(T1 + T2 + T3) @ one_quantum
    ket = evolve(T3) @ a3.T @ evolve(T2) @ one_quantum
    esa = np.vdot(bra, a3 @ ket)
    total = gsb + se - esa
    gen = liouvillian(ham, ops3, 0.0, 0.0)
    props = [expm(gen * t) for t in (T1, T2, T3)]
    direct = pulsed_response(props, a3, (a3, a3.T, a3.T))
    assert abs(direct - 1j * total) < 1e-9
    assert (abs(total) < 1e-9) == (name == "harmonic")
    print(f"{name}: GSB {gsb.real:.4f}, SE {se.real:.4f}")
    print(f"  ESA {esa.real:.4f}{esa.imag:+.4f}i, |sum| {abs(total):.4f}")

# All three phase orderings with loss; only the first harmonic case also
# has white frequency noise.
orders = {"rephasing": (a3, a3.T, a3.T),
          "non-rephasing": (a3.T, a3, a3.T),
          "two-quantum": (a3.T, a3.T, a3)}
lossy = {}
for name, d, e, noise, refill in (
        ("harmonic", 0.0, 0.0, 3.0, True),
        ("no refilling", 0.0, 0.0, 0.0, False),
        ("anharmonic", DELTA, ETA, 0.0, True)):
    gen = liouvillian(hamiltonian(ops3, d, e), ops3, KAPPA, GAMMA,
                      noise, refill)
    props = [expm(gen * t) for t in (T1, T2, T3)]
    lossy[name] = {k: abs(pulsed_response(props, a3, v))
                   for k, v in orders.items()}
assert max(lossy["harmonic"].values()) < 1e-9
assert lossy["no refilling"]["rephasing"] > 1e-2
assert min(lossy["anharmonic"].values()) > 1e-4
print("WITH LOSS, same delays, |response|")
print("harmonic, all orderings below 1e-9: "
      f"{max(lossy['harmonic'].values()) < 1e-9}")
print("harmonic, refilling left out, rephasing: "
      f"{lossy['no refilling']['rephasing']:.4f}")
for key in orders:
    print(f"anharmonic, {key}: {lossy['anharmonic'][key]:.4f}")

# Scattering formula against the Liouville-space calculation.
worst = 0.0
freqs = (-47.0, -52.0, 39.0)
for n_mol in (1, 2, 3):
    for d, e in ((DELTA, 0.0), (0.0, ETA), (DELTA, ETA), (30.0, 0.3)):
        ref = chi_liouville(n_mol, d, e, *freqs, 20.0)
        new = chi_scattering(n_mol, d, e, *freqs, 20.0)
        worst = max(worst, abs(new / ref - 1))
assert worst < 1e-8
two_level = [chi_liouville(2, d, -1.0, *freqs, 20.0) for d in (5.0, 500.0)]
assert abs(two_level[0] / two_level[1] - 1) < 1e-8
many = 1e6 * chi_scattering(1e6, DELTA, -1.0, *freqs, 20.0)
b_amp = [amplitudes(w, 20.0)[1]
         for w in (freqs[1] + freqs[2] - freqs[0],) + freqs]
bare = 2 * b_amp[0] * np.conj(b_amp[1]) * b_amp[2] * b_amp[3]
assert abs(many / bare + freqs[1] + freqs[2] + 1j * GAMMA) < 1e-3
print("SCATTERING FORMULA against Liouville space, N=1,2,3")
print(f"relative deviation below 1e-8: {worst < 1e-8}")

# Large-N limit: all three fields at the lower polariton.
lower = (-G, -G, -G)
limit = n_chi_limit(DELTA, ETA, *lower)
print("N*|chi|, all fields at the lower polariton")
deviation = {}
for n_mol in (1, 10, 100, 10**4, 10**5):
    value = n_mol * chi_scattering(n_mol, DELTA, ETA, *lower)
    deviation[n_mol] = abs(value / limit - 1)
    if n_mol <= 100:
        print(f"N={n_mol}: {abs(value):.4e} cm^3")
print(f"large-N limit: {abs(limit):.4e} cm^3")
assert deviation[10**5] < 1e-3
assert 9 < deviation[10**4] / deviation[10**5] < 11
general = 1e6 * chi_scattering(1e6, DELTA, ETA, *freqs, 20.0)
assert abs(general / n_chi_limit(DELTA, ETA, *freqs, 20.0) - 1) < 1e-4

# Weak anharmonicity.
for energy in (-100.0, 0.0, 70.0):
    small = 1e-6
    slope = kernel(energy, small * DELTA, small * ETA) / small
    linear = -DELTA + 2 * ETA * energy + 1j * ETA * GAMMA
    assert abs(slope - linear) < 1e-3

print("KERNEL F in cm^-1 (mechanical | electrical | both)")
for label, energy in (("2 lower polaritons", -2 * G),
                      ("overtone 2wv-delta", -DELTA),
                      ("2wv", 0.0), ("2 upper polaritons", 2 * G)):
    row = [kernel(energy, d, e)
           for d, e in ((DELTA, 0.0), (0.0, ETA), (DELTA, ETA))]
    print(f"{label}, E = {2*WV + energy:.0f} cm^-1:")
    print("  " + " | ".join(f"{z.real:.3f}{z.imag:+.3f}i" for z in row))

# Shifts of doubly excited polaritons without loss.
eta_hide = np.sqrt(1 - DELTA / (2 * G)) - 1
to_hartree = 100 * const.physical_constants[
    "inverse meter-hartree relationship"][0]
print("N * SHIFT of doubly excited polariton, no loss (lower, upper)")
for name, d, e in (("mechanical", DELTA, 0.0), ("electrical", 0.0, ETA),
                   ("both", DELTA, ETA), ("hiding eta", DELTA, eta_hide)):
    numeric = polariton_shifts(d, e)
    formula = np.array([kernel(s * 2 * G, d, e, 0.0).real / 4
                        for s in (-1, 1)])
    assert np.all(np.abs(numeric - formula) < 0.01 * DELTA / 4)
    print(f"{name}: formula {formula[0] + 0.0:.3f}, {formula[1]:.3f} cm^-1")
    print(f"  diagonalized {numeric[0]:.3f}, {numeric[1]:.3f} cm^-1")
    if name == "both":
        print(f"  formula {formula[0]*to_hartree:.3e}, "
              f"{formula[1]*to_hartree:.3e} hartree")
print(f"eta hiding the lower-polariton shift: {eta_hide:.4f}")
print("finished without a failed check")
```

It prints:

```
INPUT
vibration = cavity frequency: 2000.0 cm^-1
collective coupling g: 50.0 cm^-1
mechanical anharmonicity delta: 16.0 cm^-1
cavity loss rate kappa: 12.0 cm^-1
molecular loss rate gamma: 4.0 cm^-1
electrical anharmonicity eta: -0.040
cubic dipole ratio c3/c1 giving this eta: -0.01282
NESTED COMMUTATOR, largest element, N=1, up to 4 quanta
harmonic below 1e-9: True
mechanical only: 4.253, electrical only: 0.654
REPHASING PATHWAYS, N=3, no loss
delays t1, t2, t3: 0.3, 0.5, 0.4 ps
harmonic: GSB 0.7704, SE -0.1831
  ESA 0.5873+0.0000i, |sum| 0.0000
anharmonic: GSB 0.7704, SE -0.1831
  ESA 0.6218+0.0483i, |sum| 0.0594
WITH LOSS, same delays, |response|
harmonic, all orderings below 1e-9: True
harmonic, refilling left out, rephasing: 0.3098
anharmonic, rephasing: 0.0120
anharmonic, non-rephasing: 0.0144
anharmonic, two-quantum: 0.0399
SCATTERING FORMULA against Liouville space, N=1,2,3
relative deviation below 1e-8: True
N*|chi|, all fields at the lower polariton
N=1: 4.4354e-03 cm^3
N=10: 4.7210e-03 cm^3
N=100: 4.7330e-03 cm^3
large-N limit: 4.7341e-03 cm^3
KERNEL F in cm^-1 (mechanical | electrical | both)
2 lower polaritons, E = 3900 cm^-1:
  -19.041-0.145i | 7.840-0.160i | -9.709-0.264i
overtone 2wv-delta, E = 3984 cm^-1:
  -16.000-64.000i | 1.254-0.160i | -14.106-59.142i
2wv, E = 4000 cm^-1:
  -0.941-3.765i | -0.000-0.160i | -0.904-3.774i
2 upper polaritons, E = 4100 cm^-1:
  -13.796-0.076i | -7.840-0.160i | -20.555-0.251i
N * SHIFT of doubly excited polariton, no loss (lower, upper)
mechanical: formula -4.762, -3.448 cm^-1
  diagonalized -4.761, -3.448 cm^-1
electrical: formula 1.960, -1.960 cm^-1
  diagonalized 1.960, -1.960 cm^-1
both: formula -2.429, -5.138 cm^-1
  diagonalized -2.428, -5.138 cm^-1
  formula -1.107e-05, -2.341e-05 hartree
hiding eta: formula 0.000, -6.897 cm^-1
  diagonalized -0.000, -6.896 cm^-1
eta hiding the lower-polariton shift: -0.0835
finished without a failed check
```
